# Height Fringe Period of an Interference Microscope with Cone Illumination: a numerical check

```python
"""
Claim under test: an interference microscope with scalar monochromatic light,
uniform per solid angle up to half-angle theta, has height fringe period
    P = wavelength / (1 + cos(theta)).
h: mirror height above focus; u: cosine of incidence angle;
k: 2*pi/wavelength; NA: numerical aperture, sin(theta) when the index is 1.
The interference signal is summed over directions in pupil coordinates.
Lengths are in nm and the time factor is exp(-i*omega*t).
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

wavelength = 550.0
aperture = 0.55
step_height = 100.0
k = 2 * np.pi / wavelength


def directions(na, inner=0.0, count=100):
    """Cosines and solid-angle weights from quadrature over sin(angle)."""
    x, w = np.polynomial.legendre.leggauss(count)
    sine = inner + (na - inner) * (x + 1) / 2
    cosine = np.sqrt(1 - sine**2)
    solid_angle = 2 * np.pi * sine / cosine * w * (na - inner) / 2
    return cosine, solid_angle


def intensity(h, phi, u, weight):
    """Incoherent sum of two-beam intensities."""
    object_field = -np.exp(-2j * k * u * h)
    reference_field = -np.exp(1j * phi)
    power = np.abs(object_field + reference_field)**2
    return np.sum(weight * power) / np.sum(weight)


def coherence(h, u, weight, wave_number=k):
    return np.sum(weight * np.exp(-2j * wave_number * u * h)) / np.sum(weight)


def focus_period(u, weight):
    """Period from the phase slope across one nm centred on focus."""
    ratio = coherence(0.5, u, weight) / coherence(-0.5, u, weight)
    return 2 * np.pi / (-np.angle(ratio))


# Reflection phase from direct integration of the wave equation.
for angle in (0.0, 0.4, 1.0):
    kz_squared = k**2 - (k * np.sin(angle))**2
    kz = np.sqrt(kz_squared)
    mirror, top = 130.0, 900.0
    solution = solve_ivp(lambda z, y: [y[1], -kz_squared * y[0]],
                         (mirror, top), [0.0, 1.0], method="DOP853",
                         rtol=1e-11, atol=1e-11)
    field, slope = solution.y[:, -1]
    upward = (field + slope / (1j * kz)) / 2 * np.exp(-1j * kz * top)
    downward = (field - slope / (1j * kz)) / 2 * np.exp(1j * kz * top)
    predicted = -np.exp(-2j * k * np.cos(angle) * mirror)
    assert abs(upward / downward - predicted) < 1e-7

# Periods from zeros of the summed interference signal.
period_table = []
for na in (0.10, 0.30, 0.55, 0.70, 0.90):
    u, weight = directions(na)
    cosine = np.sqrt(1 - na**2)
    assert abs(np.sum(weight) - 2 * np.pi * (1 - cosine)) < 1e-10

    def signal(h):
        return intensity(h, 0.7, u, weight) - 2

    grid = np.linspace(-0.58 * wavelength, 0.58 * wavelength, 401)
    values = np.array([signal(h) for h in grid])
    zeros = [brentq(signal, grid[i], grid[i + 1], xtol=1e-11)
             for i in range(400) if values[i] * values[i + 1] < 0]
    assert len(zeros) >= 3
    measured_periods = 2 * np.diff(zeros)
    formula = wavelength / (1 + cosine)
    assert np.allclose(measured_periods, formula, rtol=1e-8, atol=0)
    period_table.append((na, np.mean(measured_periods), formula))

# Main example and the full complex average.
u, weight = directions(aperture)
c = np.sqrt(1 - aperture**2)
theta = np.arcsin(aperture)
period = wavelength / (1 + c)
carrier = k * (1 + c)
for h in (-900.0, -170.0, 35.0, 420.0, 2100.0):
    x = k * (1 - c) * h
    closed_form = np.exp(-1j * carrier * h) * np.sin(x) / x
    assert abs(coherence(h, u, weight) - closed_form) < 1e-10

# Small-aperture coefficient from the directional sum.
small_na = 0.05
small_period = focus_period(*directions(small_na))
small_coefficient = (2 * small_period / wavelength - 1) / small_na**2
assert abs(small_coefficient - 0.25) < 1e-3

# Sign reversal at the edge of the central lobe.
lobe_edge = wavelength / (2 * (1 - c))
inside = coherence(0.98 * lobe_edge, u, weight)
outside = coherence(1.02 * lobe_edge, u, weight)
assert abs(coherence(lobe_edge, u, weight)) < 1e-10
assert (inside * np.exp(1j * carrier * 0.98 * lobe_edge)).real > 0
assert (outside * np.exp(1j * carrier * 1.02 * lobe_edge)).real < 0

# Maxima and central curvature differ slightly from the carrier period.
peak = minimize_scalar(lambda h: -intensity(h, 0, u, weight),
                       bounds=(0.8 * period, 1.2 * period),
                       method="bounded", options={"xatol": 1e-7}).x
peak_shift = peak - period
peak_estimate = -period / 3 * ((1 - c) / (1 + c))**2
assert abs(peak_shift / peak_estimate - 1) < 0.05
center = intensity(0, 0, u, weight) - 2
sides = intensity(1, 0, u, weight) + intensity(-1, 0, u, weight) - 4
curvature_period = 2 * np.pi / np.sqrt(-(sides - 2 * center) / center)
curvature_formula = wavelength / (2 * np.sqrt((1 + c + c**2) / 3))
assert abs(curvature_period / curvature_formula - 1) < 1e-4

# Four phase-shifted intensities recover the step.
buckets = [intensity(step_height, j * np.pi / 2, u, weight) for j in range(4)]
phase = np.arctan2(buckets[3] - buckets[1], buckets[0] - buckets[2])
height_read = phase * period / (2 * np.pi)
normal_read = phase * wavelength / (4 * np.pi)
assert abs(height_read - step_height) < 1e-8
contrast_step = abs(coherence(step_height, u, weight))
contrast_period = abs(coherence(period, u, weight))


def apparent_height(u_values, weights, wave_number=k):
    """Read a changed model with the original fringe period."""
    ratio = (coherence(step_height, u_values, weights, wave_number)
             / coherence(0, u_values, weights, wave_number))
    return -np.angle(ratio) / carrier


# Other pupil weights.
pupil_period = focus_period(u, weight * u)
pupil_mean = 2 * (1 + c + c**2) / (3 * (1 + c))
assert abs(pupil_period / (wavelength / (2 * pupil_mean)) - 1) < 1e-6
pupil_read = apparent_height(u, weight * u)
obscuration = 0.30
inner_sine = obscuration * aperture
ring_u, ring_weight = directions(aperture, inner_sine)
ring_period = focus_period(ring_u, ring_weight)
ring_formula = wavelength / (np.sqrt(1 - inner_sine**2) + c)
assert abs(ring_period / ring_formula - 1) < 1e-6
ring_read = apparent_height(ring_u, ring_weight)


def reflection(index):
    """Fresnel coefficients for s and p polarization."""
    q = np.sqrt(index**2 - (1 - u**2) + 0j)
    rs = (u - q) / (u + q)
    rp = (index**2 * u - q) / (index**2 * u + q)
    return rs, rp


# Aluminium with a rough optical index; unpolarized illumination.
aluminium_index = 1.0 + 6.6j
rs, rp = reflection(aluminium_index)
same_read = apparent_height(u, weight * (abs(rs)**2 + abs(rp)**2) / 2)
ideal_read = apparent_height(u, weight * (rp - rs) / 2)
perfect_s, perfect_p = reflection(1e6j)
perfect_read = apparent_height(u, weight * (perfect_p - perfect_s) / 2)
assert abs(perfect_read - step_height) < 1e-3

# Finite bandwidth: Gaussian power spectrum in wavelength.
bandwidth = 20.0
sigma = bandwidth / (2 * np.sqrt(2 * np.log(2)))
spectrum = np.linspace(wavelength - 5 * sigma, wavelength + 5 * sigma, 401)
power = np.exp(-(spectrum - wavelength)**2 / (2 * sigma**2))
power /= np.sum(power)
band_signal = sum(p * coherence(step_height, u, weight, 2 * np.pi / lam)
                  for p, lam in zip(power, spectrum))
band_read = -np.angle(band_signal) / carrier
band_contrast = abs(band_signal)

# Air index: 550 nm is now interpreted as the vacuum wavelength.
air_index = 1.00027
air_u, air_weight = directions(aperture / air_index)
air_read = apparent_height(air_u, air_weight, k * air_index)
na_error = 0.01
wrong_period = wavelength / (1 + np.sqrt(1 - (aperture + na_error)**2))
wrong_na_read = phase * wrong_period / (2 * np.pi)
lateral_resolution = 0.61 * wavelength / aperture

print(f"Wavelength: {wavelength:.1f} nm")
print(f"Numerical aperture: {aperture:.2f} (dimensionless)")
print(f"Half-angle theta: {np.degrees(theta):.3f} degrees")
print(f"cos(theta): {c:.6f} (dimensionless)")
print(f"Fringe period P: {period:.3f} nm")
print(f"Normal-incidence period: {wavelength / 2:.3f} nm")
print(f"Period ratio: {2 * period / wavelength:.5f} (dimensionless)")
for na, measured, formula in period_table:
    print(f"NA {na:.2f}: period from zeros {measured:.4f} nm, "
          f"formula {formula:.4f} nm")
print(f"Small-aperture coefficient at NA {small_na:.2f}: "
      f"{small_coefficient:.5f} (dimensionless)")
print(f"Central-lobe edge: {lobe_edge:.2f} nm")
print(f"First side maximum: {peak:.3f} nm")
print(f"Side-maximum displacement from P: {peak_shift:.3f} nm")
print(f"Estimated displacement: {peak_estimate:.3f} nm")
print(f"Period inferred from central curvature: {curvature_period:.3f} nm")
print(f"True step height: {step_height:.3f} nm")
for j, value in enumerate(buckets):
    print(f"Intensity at reference phase {90*j} degrees: "
          f"{value:.5f} (one-arm intensity = 1)")
print(f"Recovered phase: {phase:.5f} rad")
print(f"Height read with P: {height_read:.3f} nm")
print(f"Height read with half wavelength: {normal_read:.3f} nm")
print(f"Error with half wavelength: {normal_read-step_height:.3f} nm")
print(f"Contrast at step height: {contrast_step:.5f} (dimensionless)")
print(f"Contrast at one period: {contrast_period:.5f} (dimensionless)")
print(f"Uniform sine-condition pupil period: {pupil_period:.3f} nm")
print(f"Step read, uniform sine-condition pupil: {pupil_read:.3f} nm")
print(f"Obscured pupil-radius fraction: {obscuration:.2f} (dimensionless)")
print(f"Period with central obscuration: {ring_period:.3f} nm")
print(f"Step read with central obscuration: {ring_read:.3f} nm")
print(f"Rough aluminium index: {aluminium_index.real:.1f} + "
      f"{aluminium_index.imag:.1f}i (dimensionless)")
print(f"Step read, aluminium in both arms: {same_read:.3f} nm")
print(f"Step read, aluminium and ideal reference: {ideal_read:.3f} nm")
print(f"Spectral full width at half maximum: {bandwidth:.1f} nm")
print(f"Step read with finite bandwidth: {band_read:.3f} nm")
print(f"Contrast at step with bandwidth: {band_contrast:.5f} (dimensionless)")
print(f"Rough air index: {air_index:.5f} (dimensionless)")
print(f"Step read if wavelength is the vacuum value: {air_read:.3f} nm")
print(f"Aperture calibration error: {na_error:.2f} (dimensionless)")
print(f"Step read with this aperture error: {wrong_na_read:.3f} nm")
print(f"Lateral resolution length: {lateral_resolution:.1f} nm")
print("done: every assertion held")
```

Printed output:

```
Wavelength: 550.0 nm
Numerical aperture: 0.55 (dimensionless)
Half-angle theta: 33.367 degrees
cos(theta): 0.835165 (dimensionless)
Fringe period P: 299.701 nm
Normal-incidence period: 275.000 nm
Period ratio: 1.08982 (dimensionless)
NA 0.10: period from zeros 275.6910 nm, formula 275.6910 nm
NA 0.30: period from zeros 281.4827 nm, formula 281.4827 nm
NA 0.55: period from zeros 299.7006 nm, formula 299.7006 nm
NA 0.70: period from zeros 320.8601 nm, formula 320.8601 nm
NA 0.90: period from zeros 383.0377 nm, formula 383.0377 nm
Small-aperture coefficient at NA 0.05: 0.25031 (dimensionless)
Central-lobe edge: 1668.33 nm
First side maximum: 298.879 nm
Side-maximum displacement from P: -0.821 nm
Estimated displacement: -0.806 nm
Period inferred from central curvature: 299.304 nm
True step height: 100.000 nm
Intensity at reference phase 0 degrees: 1.00230 (one-arm intensity = 1)
Intensity at reference phase 90 degrees: 0.28025 (one-arm intensity = 1)
Intensity at reference phase 180 degrees: 2.99770 (one-arm intensity = 1)
Intensity at reference phase 270 degrees: 3.71975 (one-arm intensity = 1)
Recovered phase: 2.09649 rad
Height read with P: 100.000 nm
Height read with half wavelength: 91.758 nm
Error with half wavelength: -8.242 nm
Contrast at step height: 0.99410 (dimensionless)
Contrast at one period: 0.94776 (dimensionless)
Uniform sine-condition pupil period: 298.897 nm
Step read, uniform sine-condition pupil: 100.270 nm
Obscured pupil-radius fraction: 0.30 (dimensionless)
Period with central obscuration: 301.956 nm
Step read with central obscuration: 99.253 nm
Rough aluminium index: 1.0 + 6.6i (dimensionless)
Step read, aluminium in both arms: 100.002 nm
Step read, aluminium and ideal reference: 100.003 nm
Spectral full width at half maximum: 20.0 nm
Step read with finite bandwidth: 100.024 nm
Contrast at step with bandwidth: 0.99357 (dimensionless)
Rough air index: 1.00027 (dimensionless)
Step read if wavelength is the vacuum value: 100.032 nm
Aperture calibration error: 0.01 (dimensionless)
Step read with this aperture error: 100.365 nm
Lateral resolution length: 610.0 nm
done: every assertion held
```
